\section*{Quantum and transport scattering rates in a smooth two-dimensional random potential}

\section*{Question}

I am treating impurity scattering of electrons in a two-dimensional layer. The potential energy $V(\mathbf r)$ is random, static and of zero mean, with
\begin{equation}
\langle V(\mathbf r)V(\mathbf r')\rangle=C(\mathbf r-\mathbf r'),\qquad
C(\mathbf r)=V_0^2\,e^{-r^2/2\xi^2}.
\end{equation}
I can write down Fermi's golden rule, but I get stuck on the angular integrals. Do the total scattering rate and the momentum relaxation rate have closed forms?

There is also a point of principle I cannot settle. If the potential varies slowly on the scale of the wavelength, the electron should behave as a classical particle deflected by many weak random forces. My golden-rule expression is full of $\hbar$. Does the transport rate really become classical, prefactor included? And if it does, why does the total rate not do the same?

\section*{Answer}

Both rates have closed forms, and the transport rate does become classical. I assume a parabolic isotropic band of mass $m$, wavenumber $k$, speed $v=\hbar k/m$ and energy $E=mv^2/2$. Scattering conserves spin, $V$ is the total potential including screening, and the rates are taken to lowest order in $C$ (Born approximation).

\subsection*{From the correlator to a rate per angle}

For plane waves normalized in an area $A$, with $\mathbf q=\mathbf k'-\mathbf k$,
\begin{equation}
\langle|V_{\mathbf k'\mathbf k}|^2\rangle
=\frac1{A^2}\int d^2r\,d^2r'\,e^{-i\mathbf q\cdot(\mathbf r-\mathbf r')}C(\mathbf r-\mathbf r')
=\frac{S(q)}{A}.
\end{equation}
One integration gives the area, the other the Fourier transform of $C$. That transform is a product of two one-dimensional Gaussian integrals, each equal to $\sqrt{2\pi}\,\xi\,e^{-q_i^2\xi^2/2}$, so
\begin{equation}
S(q)=2\pi\xi^2V_0^2\,e^{-q^2\xi^2/2}.
\end{equation}
The golden rule gives the rate $(2\pi/\hbar)(S/A)\,\delta(E'-E)$ into each final state. The sum over final states of one spin is $A\int k'dk'\,d\theta/(2\pi)^2$, and $k'dk'=m\,dE'/\hbar^2$. The delta function removes the energy integral and leaves the rate per unit scattering angle,
\begin{equation}
w(\theta)=\frac{2\pi}{\hbar}\,\frac{m}{\hbar^2}\,\frac{S(q)}{(2\pi)^2}
=\frac{m}{2\pi\hbar^3}\,S(q).
\end{equation}
Because $k'=k$, the momentum transfer obeys $q^2=2k^2(1-\cos\theta)$. With
\begin{equation}
x=k^2\xi^2,\qquad G=\frac{2\pi m\xi^2V_0^2}{\hbar^3},
\end{equation}
this becomes
\begin{equation}
w(\theta)=\frac{G}{2\pi}\,e^{-x}\,e^{x\cos\theta}.
\end{equation}

\subsection*{The angular integrals}

The Pauli factors cancel in the Boltzmann equation for elastic scattering, so the distribution over directions obeys
\begin{equation}
\frac{\partial f(\theta)}{\partial t}=\int_{-\pi}^{\pi}d\alpha\,w(\alpha)\,[f(\theta+\alpha)-f(\theta)].
\end{equation}
Insert $f=\cos n\theta$ and expand $\cos n(\theta+\alpha)=\cos n\theta\cos n\alpha-\sin n\theta\sin n\alpha$. The second term integrates to zero because $w$ is even. The harmonic therefore decays at the rate
\begin{equation}
\frac1{\tau_n}=\int_{-\pi}^{\pi}d\alpha\,w(\alpha)(1-\cos n\alpha).
\end{equation}
The current is carried by $n=1$, which defines $\tau_{\rm tr}$. The total out-scattering rate $1/\tau_q$ is the same integral without the subtraction. The modified Bessel functions have the representation
\begin{equation}
I_n(x)=\frac1{2\pi}\int_{-\pi}^{\pi}d\theta\,e^{x\cos\theta}\cos n\theta ,
\end{equation}
so the integrals are
\begin{align}
\frac1{\tau_q}&=G\,e^{-x}I_0(x),\\
\frac1{\tau_{\rm tr}}&=G\,e^{-x}\,[I_0(x)-I_1(x)],\\
\frac1{\tau_n}&=G\,e^{-x}\,[I_0(x)-I_n(x)].
\end{align}
A different convention for $\xi$, such as $C\propto e^{-r^2/\xi^2}$, changes both $G$ and $x$.

For a short-range potential, $x\to0$, we have $I_0\to1$ and $I_1\to0$. Scattering is then isotropic and both rates tend to $G$.

\subsection*{The smooth limit}

For $x\gg1$ the weight $e^{-x(1-\cos\theta)}$ confines scattering to angles of order $1/\sqrt x$. To get the correction as well as the leading term, substitute $s=2\sin(\theta/2)$. Then $1-\cos\theta=s^2/2$ and $d\theta=ds/\sqrt{1-s^2/4}\simeq(1+s^2/8)\,ds$. The limits $s=\pm2$ can be moved to infinity with an exponentially small error, giving
\begin{align}
e^{-x}I_0&\simeq\frac1{2\pi}\int_{-\infty}^{\infty}ds\,e^{-xs^2/2}\left(1+\frac{s^2}{8}\right)
=\frac1{\sqrt{2\pi x}}\left(1+\frac1{8x}\right),\\
e^{-x}(I_0-I_1)&\simeq\frac1{2\pi}\int_{-\infty}^{\infty}ds\,e^{-xs^2/2}\,\frac{s^2}{2}\left(1+\frac{s^2}{8}\right)
=\frac1{2x\sqrt{2\pi x}}\left(1+\frac3{8x}\right).
\end{align}
Here I used the Gaussian averages $\langle s^2\rangle=1/x$ and $\langle s^4\rangle=3/x^2$. Dividing the two lines gives
\begin{equation}
\frac{\tau_{\rm tr}}{\tau_q}=2x-\frac12+O(1/x).
\end{equation}
Now restore the units with $\sqrt x=k\xi$ and $\hbar k=mv$. At leading order
\begin{align}
\frac1{\tau_q}&\to\frac{2\pi m\xi^2V_0^2}{\hbar^3}\,\frac1{\sqrt{2\pi}\,k\xi}
=\sqrt{2\pi}\,\frac{V_0^2\,\xi}{\hbar^2v},\\
\frac1{\tau_{\rm tr}}&\to\frac{2\pi m\xi^2V_0^2}{\hbar^3}\,\frac1{2\sqrt{2\pi}\,k^3\xi^3}
=\sqrt{\frac{\pi}{2}}\,\frac{V_0^2}{m^2v^3\xi}.
\end{align}
Planck's constant has gone from the second line and stays in the first.

\subsection*{The classical calculation}

Let a particle move along $x$ at speed $v$, with weak forces $F_y=-\partial_yV$ acting sideways. To leading order in $V_0/E$ the force is evaluated on the straight path. Each derivative acts on one argument of $C(\mathbf r-\mathbf r')$, and the one on $\mathbf r'$ brings a minus sign, so for two points a distance $s$ apart on the path
\begin{equation}
\langle F_yF_y'\rangle=-\left.\frac{\partial^2C}{\partial y^2}\right|_{y=0}
=\frac{V_0^2}{\xi^2}\,e^{-s^2/2\xi^2}.
\end{equation}
For $t\gg\xi/v$ the double time integral of this correlator is $t$ times its integral over the time difference $s/v$:
\begin{equation}
\langle\Delta p_y^2\rangle=\frac tv\int_{-\infty}^{\infty}ds\,\frac{V_0^2}{\xi^2}e^{-s^2/2\xi^2}
=\frac{\sqrt{2\pi}\,V_0^2}{\xi v}\,t .
\end{equation}
The change of angle is $\Delta\theta=\Delta p_y/(mv)$. Writing $\langle\Delta\theta^2\rangle=2Dt$ gives
\begin{equation}
D=\sqrt{\frac\pi2}\,\frac{V_0^2}{m^2v^3\xi}.
\end{equation}
Many independent small deflections make the direction diffuse, $\partial_tP=D\,\partial_\theta^2P$. Hence $\langle\cos n\theta\rangle=e^{-n^2Dt}$, and the current ($n=1$) decays at the rate $D$. This is the smooth limit of $1/\tau_{\rm tr}$, prefactor included.

The agreement goes beyond the current. When $n$ times the typical angle $1/(k\xi)$ is small, $1-\cos n\alpha\simeq n^2\alpha^2/2$, so the Born rates obey $1/\tau_n\to n^2D$ for $n\ll k\xi$. On these harmonics the collision integral acts as a diffusion operator.

\subsection*{Why only one of the rates is classical}

In the smooth limit a Born collision has mean square angle $1/x=\hbar^2/(mv\xi)^2$. Half the collision rate times this angle is
\begin{equation}
\frac12\cdot\sqrt{2\pi}\,\frac{V_0^2\xi}{\hbar^2v}\cdot\frac{\hbar^2}{m^2v^2\xi^2}=D .
\end{equation}
A smaller $\hbar$ means more frequent collisions, each turning the electron less. Diffusion depends on the product. The total rate counts the collisions themselves, and a continuously deflected classical particle has no such count. As an illustration, start at $x=100$ and reduce $\hbar$ tenfold, holding $m$, $v$, $\xi$ and $V_0$ fixed. The Born quantum rate grows by a factor 99.88, while the Born transport rate changes by a factor 0.9963. The parameter $V_0\xi/(\hbar v)$ also grows tenfold, and the first factor describes the actual decay only if that parameter is still small afterwards.

\subsection*{Where the formulas hold}

The phase picked up across one correlation length is of order $V_0\xi/(\hbar v)$. For a smooth potential, the picture of separate Born collisions needs this to be small. The classical derivation does not. It needs $V_0/E\ll1$ and $k\xi\gg1$, so $D$ can remain a valid transport rate after the Born $\tau_q$ has failed.

In the other direction, $D$ fails when $x$ is not large. The ratio of the Born transport rate to $D$ is 1.0197 at $x=20$ and 1.29 at $x=1$. For $x\to0$ it tends to zero as $2x\sqrt{2\pi x}$, so there $D$ is far too large. The Born rates themselves then require $\hbar G\ll E$.

Two simulations test the lowest-order theory itself. Waves were propagated through 200 random potentials at $x=9.06$ and $V_0\xi/(\hbar v)=0.100$. The decay of the mean amplitude gave $0.985\pm0.013$ of the Born quantum rate, and the decay of the momentum gave $1.021\pm0.008$ of the Born transport rate (one standard sampling error). The 2\% excess in the transport rate is larger than the sampling error. It is consistent with a higher-order correction, since a potential three times weaker reproduces the lowest-order rate to within half a percent.

Newtonian trajectories were followed at $V_0/E=0.0746$, with each of 16\,000 particles in its own sum of 48 random plane waves. Between $t=5\,\xi/v$ and $25\,\xi/v$ the mean cosine decayed at $0.932\pm0.012$ of $D$. The shortfall is larger than the sampling error and follows the number of waves, because a short sum of waves is only approximately a Gaussian random field. With 12 waves the ratio falls to about 0.73, while in a Gaussian field with thousands of modes it is about 1.04. At this strength the prefactor is thus supported to a few percent.

\subsection*{Numbers for a GaAs layer}

Take a density of $3\times10^{11}\ \mathrm{cm^{-2}}$, $m=0.067\,m_e$, and a potential with $V_0=0.80$ meV and $\xi=40$ nm, at 0.3 K. The density and mass are rough typical values for a high-mobility layer; $V_0$ and $\xi$ are chosen, not measured. With two spins,
\begin{equation}
k_F=\sqrt{2\pi n}=0.1373\ \mathrm{nm^{-1}},\qquad
x=(0.1373\times40)^2=30.16,
\end{equation}
and the Fermi energy is 10.72 meV. With $G=8.595\ \mathrm{ps^{-1}}$,
\begin{align}
\tau_q&=\frac{1}{8.595\times0.072951}\ \mathrm{ps}=1.6\ \mathrm{ps},\\
\tau_{\rm tr}&=\frac{1}{8.595\times0.001220}\ \mathrm{ps}=95\ \mathrm{ps}.
\end{align}
The ratio is 59.8, as $2x-\tfrac12$ predicts. The mobility $e\tau_{\rm tr}/m$ is $2.50\times10^6\ \mathrm{cm^2/Vs}$. Classical diffusion gives $2.54\times10^6\ \mathrm{cm^2/Vs}$, higher by the expected fraction $3/(8x)\approx1.2\%$. Here $V_0\xi/(\hbar v)=0.205$ and $V_0/E=0.0746$, so both expansions are reasonable but not extremely accurate.

A mobility of a few $10^6\ \mathrm{cm^2/Vs}$ is in the range of good modulation-doped GaAs layers, but real layers also contain charged impurities near the electrons. For a rough background of $10^{14}\ \mathrm{cm^{-3}}$, a screened-Coulomb estimate for an ideally thin layer adds 19\% to the transport rate and lowers the mobility to $2.1\times10^6\ \mathrm{cm^2/Vs}$. The estimate depends on the thickness: the form factors of a 20 nm well change it to about 25\% and $2.0\times10^6\ \mathrm{cm^2/Vs}$. If the layer is treated as an infinitely deep well 20 nm wide, an isotropic two-band estimate of nonparabolicity raises the mass by roughly 3\%, and the anisotropic terms of the GaAs conduction band can bring the in-plane shift to 4--5\%. At fixed density, $V_0$ and $\xi$, the mobility varies as $m^{-2}$, so it drops by some 6--9\%. Acoustic phonons add $1.5\times10^{-4}$ of the Born transport rate at this temperature if their coupling is left unscreened, and only about $10^{-5}$ once the electron gas screens it.

The Gaussian correlator is itself an assumption. Uncorrelated donors in a plane at distance $d$ give $S\propto e^{-2qd}$ when the relevant $q$ is well below the inverse screening length, since a Fourier component of their potential decays as $e^{-qd}$. For small angles $1-\cos\theta\simeq q^2/2k^2$, and
\begin{equation}
\frac{\tau_{\rm tr}}{\tau_q}=\frac{2k^2\int_0^\infty dq\,e^{-2qd}}{\int_0^\infty dq\,q^2e^{-2qd}}
=2k^2\,\frac{1/(2d)}{2/(2d)^3}=4k^2d^2 .
\end{equation}
With $d$ set equal to the 40 nm used for $\xi$, this strong-screening formula gives about 121, twice the Gaussian value. Screening in the GaAs layer above is not quite that strong: keeping the $q$ dependence of Thomas--Fermi screening in an ideally thin layer raises the ratio to about 148, while a well 20 nm wide, with $d$ measured from its centre, gives about 127. A measured ratio of lifetimes therefore gives a length only once the form of the correlator is known. The remaining values are in the numerical output below.

\section*{Computed values}
\begin{verbatim}
TESTS
Bessel forms vs quadrature, worst rel. error: 6.1e-13
D from force correlator / formula: 0.9999995
x =      1: Born transport rate / D = 1.29266
x =     20: Born transport rate / D = 1.01970
x =    200: Born transport rate / D = 1.00188
x =   2000: Born transport rate / D = 1.00019
hbar/10 at fixed v: quantum rate times 99.88
hbar/10 at fixed v: transport rate times 0.9963
Wave test: x = 9.06, V0 xi/(hbar v) = 0.100
Wave/Born quantum rate: 0.985 +- 0.013
Wave/Born transport rate: 1.021 +- 0.008
Trajectory rate / D: 0.932 +- 0.012
EXAMPLE: GaAs layer, rough typical values
Density: 3.0e+11 cm^-2
Effective mass: 0.067 m_e
V0: 0.80 meV
xi: 40 nm
Temperature: 0.3 K
Fermi wavenumber: 0.1373 nm^-1
Fermi speed: 2.372e+05 m/s
Fermi energy: 10.72 meV
x = (kF xi)^2: 30.16
G: 8.595 ps^-1
exp(-x) I0(x): 0.072951
exp(-x) [I0(x)-I1(x)]: 0.001220
Quantum lifetime: 1.595 ps
Transport lifetime: 95.38 ps
Classical 1/D: 96.61 ps
tau_tr/tau_q: 59.81   (2x = 60.32)
Mobility, Born: 2.504e+06 cm2/Vs
Mobility, classical diffusion: 2.536e+06 cm2/Vs
Transport mean free path: 22.63 um
Angular mesh 60 -> 120, rel. shift: 3.1e-15
EFFECTS LEFT OUT
V0 xi/(hbar vF): 0.205
V0/EF: 0.0746
Background impurity density: 1e+14 cm^-3
Background rate / Born transport rate: 0.188
Phonon rate / Born transport rate: 1.54e-04
Phonon mesh doubling, rel. shift: 7.7e-06
Mobility with background and phonons: 2.108e+06 cm2/Vs
Well width (for phonons and mass): 20 nm
Nonparabolic mass shift, rough: 3.3 %
kB T/EF: 2.41e-03
Weak localization scale 1/(pi kF l): 1.0e-04
\end{verbatim}
